\section*{Why stretched H2 has a polarizability maximum absent in restricted Hartree-Fock}

\section*{Question}

When the bond of H$_2$ is stretched, its static polarizability along the axis rises, passes through a maximum somewhat beyond 3 bohr, and falls towards 9 atomic units, the value for two hydrogen atoms. Restricted Hartree--Fock (RHF) gives a polarizability that keeps growing. What do covalent and ionic structures have to do with this?

\section*{The mechanism}

A covalent structure has one electron on each atom. An ionic structure has both on the same atom, H$^-$H$^+$ or H$^+$H$^-$. Without a field the two ionic structures have equal weights and their dipoles cancel. A field along the axis favours one of them, and the resulting imbalance displaces charge over the whole distance $R$. Stretching lengthens this lever arm and at first lowers the energy needed to unbalance the two ionic structures, but it also removes the ionic structures from the true ground state, because they mix in through an orbital overlap that dies off exponentially. The first two effects win at short distance and the loss of ionic structures at long distance. What survives is the distortion of each neutral atom.

In RHF both electrons share one orbital. Without a field this orbital is spread equally over both atoms, so half of the wave function stays ionic at any distance. The lever arm grows and nothing switches it off.

\section*{Formula for the correlated state}

Atomic units are used, with clamped nuclei at $z=\pm R/2$. The field $F$ is counted positive when it pushes electrons towards $+z$, so the perturbation is $-FZ$ with $Z=z_1+z_2$. The polarizability is $\alpha=d\langle Z\rangle/dF$ at $F=0$, and the energy is $E_0-\tfrac12\alpha F^2$ to second order.

Take one real orbital per atom, $l$ and $r$, orthonormal and mirror images of each other. Then $\langle r|z|r\rangle=-\langle l|z|l\rangle=D/2$ with $D$ approaching $R$ once the atomic overlap is small (for the orbitals used below, $D=2.13$, $3.54$ and $8.00$ bohr at $R=1.4$, $3.4$ and $8$ bohr). Reflection exchanges $l$ and $r$ and reverses $z$, so $\langle l|z|r\rangle=0$. The singlet states are
\begin{equation}
c=\frac{lr+rl}{\sqrt2},\qquad i_\pm=\frac{rr\pm ll}{\sqrt2}.
\end{equation}
Let $h$ be the one-electron Hamiltonian, $\epsilon=h_{ll}=h_{rr}$, $J_0=(ll|ll)$, $J_1=(ll|rr)$ and $K=(lr|lr)$. Apart from the constant nuclear repulsion $1/R$, the diagonal energies are
\begin{align}
\langle c|H|c\rangle&=2\epsilon+J_1+K,\\
\langle i_\pm|H|i_\pm\rangle&=2\epsilon+J_0\pm K .
\end{align}
Relative to $c$, the state $i_+$ therefore lies at $U=J_0-J_1$ and $i_-$ at $U-2K$. Moving one electron gives $\langle ll|H|lr\rangle=h_{lr}+(ll|lr)\equiv-t$. Summing the four such terms in $\langle i_+|H|c\rangle$, each with the factor $\tfrac12$, gives $-2t$. In $\langle i_-|H|c\rangle$ they cancel. The field acts through
\begin{equation}
\langle i_-|Z|i_+\rangle=\tfrac12\left[D-(-D)\right]=D,\qquad Z|c\rangle=0
\end{equation}
within this space: a covalent structure of rigid atoms does not respond.

Without a field, $c$ and $i_+$ mix through a $2\times2$ matrix with diagonal $0,U$ and off-diagonal element $-2t$. Its lower eigenvalue is
\begin{equation}
E_0=\tfrac12(U-S),\qquad S=\sqrt{U^2+16t^2}.
\end{equation}
The weight $w$ of $i_+$ is the derivative of $E_0$ with respect to the diagonal element $U$ at fixed $t$:
\begin{equation}
w=\frac{\partial E_0}{\partial U}=\frac12\left(1-\frac US\right).
\end{equation}
The field couples the ground state to $i_-$ with matrix element $-FD\sqrt w$, apart from an arbitrary phase. The energy gap is $\Delta=U-2K-E_0$. Second-order perturbation theory lowers the energy by $F^2D^2w/\Delta$, and equating this to $\tfrac12\alpha F^2$ gives
\begin{equation}
\alpha_{\rm CI}=\frac{2D^2w}{\Delta},\qquad \Delta=\frac U2-2K+\frac S2 .
\label{ci}
\end{equation}

When $t\ll U$, $S\approx U+8t^2/U$ and $w\approx4t^2/U^2$. With $K\ll U$ as well, $\Delta\approx U$, so that
\begin{equation}
\alpha_{\rm CI}\approx\frac{8t^2D^2}{U^3}.
\end{equation}
The exponential fall of $t^2$ defeats the quadratic growth of $D^2$. At short distance the growth of $D^2$ and the shrinking of $\Delta$ together outweigh the fall of $w$: with the computed integrals, from 1.4 to 2.5 bohr $D^2$ grows by a factor 1.75 and $1/\Delta$ by 1.59, while $w$ falls from 0.39 to 0.25. The maximum lies between these regimes. If $w$ is frozen at $\tfrac12$, Eq.~(\ref{ci}) becomes $D^2/\Delta$. With the computed integrals this was tested to rise at every step from 1 to 12 bohr, so in this model it is the loss of ionic weight that makes the maximum.

\section*{Formula for restricted Hartree--Fock}

Put both electrons in $\varphi=a\,l+b\,r$, with $a,b>0$ and $a^2+b^2=1$, and define $m=b^2-a^2$. Then $2ab=\sqrt{1-m^2}$, and
\begin{equation}
\varphi\varphi=\frac{1}{\sqrt2}\,i_++\frac{m}{\sqrt2}\,i_-+\sqrt{\frac{1-m^2}{2}}\;c .
\end{equation}
The ionic weight is $(1+m^2)/2$, which is one half without a field. Twice the product of the $i_+$ and $i_-$ amplitudes, times $D$, gives the dipole $mD$. The energy relative to $c$ is
\begin{equation}
E(m)=\frac U2+\frac{U-2K}{2}m^2-2t\sqrt{1-m^2}-FDm .
\end{equation}
For small $m$, $-2t\sqrt{1-m^2}\approx-2t+tm^2$. Setting $dE/dm=0$ gives $m=FD/(2t+U-2K)$, hence
\begin{equation}
\alpha_{\rm RHF}=\frac{D^2}{2t+U-2K}.
\label{rhf}
\end{equation}
As $t$ and $K$ vanish this becomes $R^2/U$, with $U$ tending to a constant.

Real RHF orbitals also relax. At large $R$, let $E(N)$ be the energy of a restricted atom holding $N$ electrons, half of each spin. Shift $\delta$ electrons from left to right. The fragment energies add up to $2E(1)+E''(1)\delta^2$. The nuclear attraction between fragments does not depend on $\delta$. Two electrons in one orbital repel across the gap with energy $N_lN_r/(2R)=(1-\delta^2)/(2R)$, and the field contributes $-FR\delta$. Minimizing,
\begin{equation}
2E''\delta-\frac{\delta}{R}-FR=0,\qquad
\alpha_{\rm RHF}\approx\frac{R^2}{2E''-1/R}+2\alpha_{\rm frac},
\label{far}
\end{equation}
where $\alpha_{\rm frac}$ is the polarizability of the restricted atom at $N=1$. The leading growth is $R^2/(2E'')$.

\section*{Why the limit is 9}

The two-orbital model tends to zero at dissociation because its atoms are rigid. For a real hydrogen atom, write $\phi=\phi_0+F\phi_1$ with $\phi_0=e^{-r}/\sqrt\pi$. First order requires $(h_{\rm H}+\tfrac12)\phi_1=z\phi_0$, with $h_{\rm H}$ the atomic Hamiltonian. The solution is $\phi_1=z(1+r/2)\phi_0$. To verify it, apply the radial operator for angular momentum 1 to $(r+r^2/2)e^{-r}$. Apart from $e^{-r}$, the kinetic part gives $1+r-r^2/4$, the nuclear attraction $-1-r/2$, and the energy term $r/2+r^2/4$. Their sum is $r$, as required. Therefore
\begin{align}
\alpha_{\rm H}&=2\langle\phi_0|z|\phi_1\rangle
=\frac83\int_0^\infty r^4\left(1+\frac r2\right)e^{-2r}dr\\
&=\frac83\left(\frac34+\frac{15}{16}\right)=\frac92 .
\end{align}

Two distant atoms also polarize each other. On the axis an induced dipole $p$ adds $2p/R^3$ to the field at its neighbour, so $p=\alpha_{\rm H}(F+2p/R^3)$ and
\begin{equation}
\alpha=\frac{2p}{F}=\frac{2\alpha_{\rm H}}{1-2\alpha_{\rm H}/R^3}\approx9+\frac{81}{R^3}.
\end{equation}
The limit is thus approached from above.

\section*{Ionic structures without a choice of orbitals}

In a large basis, orbitals on one atom can imitate those on the other, which blurs the labels. A definition in space avoids this: call a configuration ionic if both electrons are on the same side of the midplane. Let $q$ be the number of electrons on the right minus the number on the left. It is $\pm2$ for ionic configurations and 0 otherwise, so the ionic weight is $P=\langle q^2\rangle/4$. Measuring each electron from the nucleus of its own half gives the identity
\begin{equation}
\alpha=\frac R2\frac{d\langle q\rangle}{dF}+\alpha_{\rm rest}.
\end{equation}
Since $\langle q\rangle$ is twice the difference between the right and left ionic weights, the first term, the transfer part, measures their imbalance.

\section*{Numbers}

Full configuration interaction (CI) in the aug-cc-pVTZ basis treats the two electrons without further approximation within that basis. Nuclear motion is left out. The last digits are not converged with respect to the basis: in a larger basis (the $s$, $p$ and $d$ shells of aug-cc-pVQZ with one more diffuse $s$ and $p$ shell) the CI and transfer entries below move by up to 0.05 bohr$^3$ (the CI value 18.23 becomes 18.28) and the RHF entries by up to 1 bohr$^3$ (190.59 becomes 189.64), while the maximum stays at 3.3 bohr and 18.3 bohr$^3$. Polarizabilities are in bohr$^3$:

\begin{center}
\begin{tabular}{rrrrrr}
$R$/bohr & CI & transfer & rest & $P$ & RHF\\
1.4 & 6.40 & 3.13 & 3.27 & 0.425 & 6.45\\
3.4 & 18.23 & 12.20 & 6.03 & 0.188 & 34.96\\
5.0 & 12.24 & 4.97 & 7.27 & 0.038 & 77.81\\
8.0 & 9.21 & 0.51 & 8.70 & 0.002 & 190.59
\end{tabular}
\end{center}

Interpolation puts the maximum at 3.3 bohr, with $\alpha=18.3$ bohr$^3$ (2.71 \AA$^3$). The top is flat: the values at 3.2 and 3.4 bohr differ by only 0.03 bohr$^3$. At the maximum the transfer part is 12.3 and the rest 6.0 bohr$^3$. From 3.4 to 5 bohr the transfer part drops by 7.2 while the rest rises by 1.2, so the decline comes from the transfer part. At 1.4 bohr RHF is within 1\% of CI, partly because the two curves cross nearby: RHF is 2\% below CI at 1.0 bohr and about 9\% above it at 2.0 bohr. The CI ionic weight at 1.4 bohr is still 0.425. At 3.4 bohr RHF is too large by a factor of 1.9.

Not all of the transfer is resonance between ions, since the tail of a polarized neutral atom also crosses the midplane. For two independent atoms at the peak distance this alone would give 3.6 bohr$^3$.

The model, built from free-atom $1s$ orbitals, has at 3.4 bohr $t=0.0781$, $U=0.3653$, $K=0.0037$ hartree and $D=3.538$ bohr. Then $S=\sqrt{0.1334+0.0976}=0.481$ hartree, $w=\tfrac12(1-0.760)=0.120$ and $\Delta=0.1827-0.0075+0.2404=0.416$ hartree. Equations (\ref{ci}) and (\ref{rhf}) give
\begin{align}
\alpha_{\rm CI}&=\frac{2(12.52)(0.120)}{0.416}\approx7.2\ \text{bohr}^3,\\
\alpha_{\rm RHF}&=\frac{12.52}{0.156+0.365-0.007}\approx24.3\ \text{bohr}^3 .
\end{align}
Finite-field calculations with the same integrals confirm both. The model maximum, 8.6 bohr$^3$ at 2.7 bohr, lies below and inside the CI maximum of 18.3 bohr$^3$ at 3.3 bohr. The rigid atoms of the model have no polarization of their own, whereas in the molecule such polarization adds to both the transfer part and the rest part. The rest part is not polarization alone: even rigid orbitals reach across the midplane, so the model has a rest part too, 9\% of its polarizability at 3.4 bohr. The shift in position was not analysed.

For the restricted atom this basis gives $E''=0.2282$ hartree and $\alpha_{\rm frac}=8.55$ bohr$^3$, so at 12 bohr Eq.~(\ref{far}) gives $144/(0.4564-0.0833)+17.1\approx403$ bohr$^3$. The RHF response calculation gives 395, about 2\% less. The estimate omits the polarization of each fragment by the other, whose share in this difference was not tested. The larger, more diffuse basis named above does not close the gap: it raises $\alpha_{\rm frac}$ to about 10.6 bohr$^3$ and the estimate to about 407 bohr$^3$, while the RHF response stays near 394 bohr$^3$. At the same distance CI gives 9.01 bohr$^3$ in aug-cc-pVTZ and 9.05 bohr$^3$ in the larger basis, the latter matching $9+81/R^3=9.05$. The aug-cc-pVTZ basis yields 4.476 instead of 4.5 for one atom, which places its own dissociation limit at 8.95. The remaining values are in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
H2, basis aug-cc-pvtz ; R in bohr, alpha in bohr^3
CI = full CI; tr = transfer part; Pion = ionic weight
    R   CI     CI_tr  CI_rest  Pion    RHF     RHF_tr
  1.0   4.115   1.591   2.523  0.4476    4.035    1.580
  1.4   6.401   3.134   3.267  0.4252    6.446    3.203
  2.0  10.978   6.582   4.396  0.3753   11.916    7.348
  2.5  15.011   9.845   5.167  0.3175   18.427   12.729
  2.8  16.911  11.392   5.519  0.2763   23.249   16.886
  3.0  17.760  12.047   5.712  0.2469   26.850   20.053
  3.2  18.203  12.323   5.880  0.2171   30.755   23.535
  3.4  18.233  12.200   6.032  0.1876   34.956   27.326
  3.6  17.889  11.712   6.177  0.1594   39.444   31.418
  3.8  17.254  10.931   6.323  0.1335   44.206   35.800
  4.2  15.511   8.881   6.630  0.0902   54.500   45.385
  5.0  12.240   4.969   7.271  0.0382   77.811   67.489
  6.0  10.176   2.230   7.946  0.0131  111.293   99.804
  8.0   9.211   0.509   8.702  0.0019  190.593  177.583
 10.0   9.059   0.104   8.955  0.0003  285.375  271.338
 12.0   9.007   0.016   8.991  0.0000  394.583  380.179
RHF ionic weight at R=3.4: 0.5000
CI maximum: R = 3.31 bohr, alpha = 18.27 bohr^3
  the same maximum: 2.707 angstrom^3
  transfer part there: 12.30 bohr^3
  remainder there: 5.97 bohr^3
  independent-atom tails there: 3.60 bohr^3
transfer maximum: R = 3.24 bohr, 12.33 bohr^3
Model: t, U, K, gap in hartree; D in bohr; alpha in bohr^3
   R     t       U      K       D      w       gap    CI     RHF
 1.4  0.31106 0.2804 0.00988  2.128 0.390084 0.7581  4.660   5.130
 2.0  0.20163 0.3032 0.00833  2.470 0.324035 0.5658  6.988   8.844
 2.5  0.14285 0.3247 0.00668  2.814 0.252959 0.4776  8.386  13.260
 3.4  0.07812 0.3653 0.00374  3.538 0.120042 0.4155  7.232  24.348
 5.0  0.02630 0.4291 0.00083  5.024 0.014377 0.4338  1.673  52.581
 6.0  0.01290 0.4590 0.00026  6.007 0.003129 0.4599  0.491  74.502
 8.0  0.00280 0.4996 0.00002  8.000 0.000125 0.4997  0.032 126.696
model CI maximum: R = 2.74 bohr, 8.58 bohr^3
finite field, model R=3.4: CI 7.232, RHF 24.348 bohr^3
weak-hopping formula, R=8: 0.03210 bohr^3
model CI formula, R=8: 0.03208 bohr^3
H atom alpha: exact 4.5000, basis 4.4764 bohr^3
two exact H atoms: 1.334 angstrom^3
aug-cc-pVDZ, R=3.4: CI 18.083, RHF 34.862 bohr^3
  by finite field: CI 18.084, RHF 34.862 bohr^3
R=10 excess over two atoms: 0.0863 bohr^3
  induced-dipole law: 0.0805 bohr^3
restricted atom: E'' = 0.2282 hartree, alpha = 8.551 bohr^3
R=12 RHF law: 403.17, computed 394.58 bohr^3
\end{verbatim}
